# Dissolution of {311} rods with exponentially distributed lengths: verification in Python

```python
"""
Result under test: rods {311} with exponentially distributed lengths (mean
lam) that all shorten at one constant rate v keep the mean length lam, while
their number N and stored interstitials S decay as exp(-t/tau), tau = lam/v.
Symbols: rho = interstitials per nm of rod, N0 = initial rods per cm2,
phi = initial emission flux / largest flux the surface sink can draw.
The program also sizes some effects that the constant-rate model leaves out,
but not each rod's own diffusion field. With these inputs that field is not
small: it can make the rate depend on length, and the mean length then drifts.
Lengths in nm, times in s, energies in eV, areal densities in cm^-2 (but
plane_density in nm^-2).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply
from scipy.special import lambertw

# Rough, rounded inputs for a low-dose silicon self-implant
lam = 10.0
v = 0.02
N0 = 1.0e10
plane_density = 5.0
width = 5.0
temperature = 1013.0
activation = 3.8
transport = 40.0          # D_I C_I*, in cm^-1 s^-1
supersaturation = 5.0e3   # at which capture balances emission at a rod
depth = 50.0
short_cut = 2.0
longest = 50.0
rate_spread = 0.2
temperature_error = 5.0

rho = plane_density * width
tau = lam / v
t2 = 2 * tau
S0 = rho * lam * N0
kB = constants.k / constants.e
rng = np.random.default_rng(311)

print(f"Mean initial length: {lam:.1f} nm = {10*lam:.0f} angstrom")
print(f"Shortening rate: {v:.3f} nm/s")
print(f"Initial rod density: {N0:.2e} cm^-2")
print(f"Habit-plane interstitial density: {plane_density:.1f} nm^-2")
print(f"Rod width: {width:.1f} nm")
print(f"Interstitials per rod length: {rho:.1f} nm^-1")
print(f"Mean interstitials per rod: {rho*lam:.0f}")
print(f"Initial stored interstitials: {S0:.3e} cm^-2")
print(f"Decay time tau: {tau:.1f} s")
print(f"Half-life of stored dose: {tau*np.log(2):.1f} s")
print(f"Initial release flux: {S0/tau:.3e} cm^-2 s^-1")

# Follow individual rods and remove those that reach zero length
sample_size = 1_000_000
rods = rng.exponential(lam, sample_size)
step = tau / 5
print("Rod sample: time s | N sim, formula cm^-2 |"
      " S sim, formula cm^-2 | mean nm")
for i in range(16):
    if i:
        rods = rods - v * step
        rods = rods[rods > 0]
    t = i * step
    N_sim = N0 * len(rods) / sample_size
    S_sim = N0 * rho * rods.sum() / sample_size
    N_form = N0 * np.exp(-t / tau)
    S_form = S0 * np.exp(-t / tau)
    noise = 1 / np.sqrt(len(rods))
    # Bounds are at least five standard errors of the random sample
    assert abs(N_sim / N_form - 1) < 5 * noise
    assert abs(S_sim / S_form - 1) < 8 * noise
    assert abs(rods.mean() / lam - 1) < 5 * noise
    assert abs(rods.std() / lam - 1) < 8 * noise
    long_rods = rods[rods > short_cut]
    assert abs(long_rods.mean() - lam - short_cut) < 6 * lam * noise
    if i % 5 == 0:
        print(f"  {t:.0f} | {N_sim:.3e}, {N_form:.3e} |"
              f" {S_sim:.3e}, {S_form:.3e} | {rods.mean():.3f}")


def number_left(density, t, upper=np.inf):
    return quad(density, v * t, upper, epsabs=1e-12, epsrel=1e-11)[0]


def length_left(density, t, upper=np.inf):
    return quad(lambda L: (L - v * t) * density(L), v * t, upper,
                epsabs=1e-12, epsrel=1e-11)[0]


# General derivative laws, on a gamma density that is not exponential
theta = lam / 2


def gamma_density(L):
    return L / theta**2 * np.exp(-L / theta)


t_test, h = 0.8 * tau, 10.0
S_minus, S_mid, S_plus = [length_left(gamma_density, t_test + a)
                          for a in (-h, 0, h)]
first = (S_plus - S_minus) / (2 * h)
second = (S_plus - 2 * S_mid + S_minus) / h**2
# Finite-difference error is of order (v*h/theta)^2
assert abs(first / (-v * number_left(gamma_density, t_test)) - 1) < 2e-3
assert abs(second / (v**2 * gamma_density(v * t_test)) - 1) < 2e-3
gamma_start = length_left(gamma_density, 0) / number_left(gamma_density, 0)
gamma_mean = length_left(gamma_density, t2) / number_left(gamma_density, t2)
assert abs(gamma_start - lam) < 1e-7 and gamma_mean < 0.9 * lam
print(f"Gamma-distributed rods, mean at 0 s: {gamma_start:.2f} nm")
print(f"Gamma-distributed rods, mean at {t2:.0f} s: {gamma_mean:.2f} nm")

# Loss of short rods, integrated from the length density


def exp_density(L):
    return np.exp(-L / lam) / lam


kept_number = quad(exp_density, short_cut, np.inf)[0]
kept_atoms = quad(lambda L: L * exp_density(L), short_cut, np.inf)[0] / lam
ratio = short_cut / lam
assert abs(kept_number - np.exp(-ratio)) < 1e-7
assert abs(kept_atoms - (1 + ratio) * np.exp(-ratio)) < 1e-7
print(f"Short-rod cutoff: {short_cut:.1f} nm")
print(f"Rods below cutoff: {100*(1-kept_number):.1f} %")
print(f"Interstitials below cutoff: {100*(1-kept_atoms):.2f} %")
print(f"Mean length above cutoff: {lam*kept_atoms/kept_number:.2f} nm")

# Longest initial length
cut_mean = (length_left(exp_density, t2, longest)
            / number_left(exp_density, t2, longest))
room = longest - v * t2
assert abs(cut_mean - (lam - room / np.expm1(room / lam))) < 1e-7
print(f"Longest initial length in cut distribution: {longest:.0f} nm")
print(f"Its mean at 0 s: {length_left(exp_density, 0, longest)/number_left(exp_density, 0, longest):.2f} nm")
print(f"Its mean at {t2:.0f} s: {cut_mean:.2f} nm")

# Recapture of atoms from other rods, with v the rate of an isolated rod and
# taken as equal for all lengths: solve emission and surface-flow balance,
# then follow rods
G = transport * supersaturation / (depth * 1e-7)
quantiles = (np.arange(200_000) + 0.5) / 200_000
fixed_rods = -lam * np.log1p(-quantiles)


def balanced_rate(shift, density):
    alive = 1 - np.searchsorted(fixed_rods, shift) / len(fixed_rods)
    matrix = np.array([[1.0, v], [density * alive * rho / G, -1.0]])
    return np.linalg.solve(matrix, np.array([v, 0.0]))[0]


print(f"Transport product D_I C_I*: {transport:.0f} cm^-1 s^-1")
print(f"Balance supersaturation: {supersaturation:.0f}")
print(f"Depth below surface: {depth:.0f} nm")
print(f"Largest surface flux G: {G:.2e} cm^-2 s^-1")
for factor in (1, 10):
    density = factor * N0
    phi = density * rho * v / G
    shift, dt = 0.0, t2 / 1000
    for _ in range(1000):
        middle = shift + 0.5 * dt * balanced_rate(shift, density)
        shift += dt * balanced_rate(middle, density)
    survivors = fixed_rods[fixed_rods > shift] - shift
    fraction = len(survivors) / len(fixed_rods)
    closed = lambertw(phi * np.exp(phi - t2 / tau)).real / phi
    # Finite rod list and time step limit the agreement
    assert abs(fraction / closed - 1) < 1e-3
    assert abs(survivors.mean() / lam - 1) < 2e-3
    print(f"Recapture from other rods, same rate for all lengths, rod density {density:.0e} cm^-2: phi = {phi:.3f}")
    print(f"  initial rate / v: {balanced_rate(0.0, density)/v:.3f}")
    print(f"  fraction left at {t2:.0f} s: {closed:.4f}"
          f" (no recapture {np.exp(-t2/tau):.4f})")
    print(f"  mean length at {t2:.0f} s: {survivors.mean():.3f} nm")

# Random emission and capture of single interstitials
mean_atoms = rho * lam
emission = rho * v
sizes = np.arange(1, 5001)
start = (1 - 1 / mean_atoms)**(sizes - 1) / mean_atoms


def random_walk(capture):
    n = len(sizes)
    generator = diags([np.full(n - 1, capture),
                       np.full(n, -(emission + capture)),
                       np.full(n - 1, emission)], [-1, 0, 1], format="csr")
    final = expm_multiply(generator * t2, start)
    return final.sum(), (sizes * final).sum() / final.sum()


left, mean_left = random_walk(0.0)
assert abs(left / np.exp(-emission * t2 / mean_atoms) - 1) < 1e-5
assert abs(mean_left / mean_atoms - 1) < 1e-5
phi = N0 * rho * v / G
capture = emission * phi / (1 + phi)
left_c, mean_c = random_walk(capture)
drift_left = np.exp(-(emission - capture) * t2 / mean_atoms)
assert abs(left_c / drift_left - 1) < 0.01
assert abs(mean_c / mean_atoms - 1) < 0.01
print(f"Net emission of an isolated rod, capture from other rods: {emission:.3f}, {capture:.4f} s^-1")
print(f"Random capture, change in number at {t2:.0f} s:"
      f" {100*(left_c/drift_left-1):.3f} %")
print(f"Random capture, change in mean size: {100*(mean_c/mean_atoms-1):.3f} %")

# Rod-to-rod spread of rates, independent of length
shape = 1 / rate_spread**2
rates = rng.gamma(shape, v / shape, sample_size)
lengths = rng.exponential(lam, sample_size) - rates * t2
lengths = lengths[lengths > 0]
spread_left = (1 + rate_spread**2 * t2 / tau)**(-shape)
noise = 1 / np.sqrt(len(lengths))
assert abs(len(lengths) / sample_size / spread_left - 1) < 5 * noise
assert abs(lengths.mean() / lam - 1) < 5 * noise
print(f"Relative spread of rates: {100*rate_spread:.0f} %")
print(f"  excess stored dose at {t2:.0f} s:"
      f" {100*(spread_left*np.exp(t2/tau)-1):.1f} %")
print(f"  mean length at {t2:.0f} s: {lengths.mean():.3f} nm")

# Temperature error and counting scatter
hot = temperature + temperature_error
rate_ratio = np.exp(activation / kB * (1 / temperature - 1 / hot))
print(f"Temperature: {temperature:.0f} K; activation: {activation:.1f} eV")
print(f"Rate change for +{temperature_error:.0f} K:"
      f" {100*(rate_ratio-1):.1f} %")
count = N0 * 1e-8 * np.exp(-t2 / tau)
print(f"Expected rods in 1 um^2 at {t2:.0f} s: {count:.1f}")
print(f"Approximate relative scatter of their mean length: {100/np.sqrt(count):.0f} %")
print("PASS")
```

Output:

```
Mean initial length: 10.0 nm = 100 angstrom
Shortening rate: 0.020 nm/s
Initial rod density: 1.00e+10 cm^-2
Habit-plane interstitial density: 5.0 nm^-2
Rod width: 5.0 nm
Interstitials per rod length: 25.0 nm^-1
Mean interstitials per rod: 250
Initial stored interstitials: 2.500e+12 cm^-2
Decay time tau: 500.0 s
Half-life of stored dose: 346.6 s
Initial release flux: 5.000e+09 cm^-2 s^-1
Rod sample: time s | N sim, formula cm^-2 | S sim, formula cm^-2 | mean nm
  0 | 1.000e+10, 1.000e+10 | 2.504e+12, 2.500e+12 | 10.016
  500 | 3.689e+09, 3.679e+09 | 9.218e+11, 9.197e+11 | 9.996
  1000 | 1.358e+09, 1.353e+09 | 3.395e+11, 3.383e+11 | 10.001
  1500 | 4.982e+08, 4.979e+08 | 1.250e+11, 1.245e+11 | 10.038
Gamma-distributed rods, mean at 0 s: 10.00 nm
Gamma-distributed rods, mean at 1000 s: 6.00 nm
Short-rod cutoff: 2.0 nm
Rods below cutoff: 18.1 %
Interstitials below cutoff: 1.75 %
Mean length above cutoff: 12.00 nm
Longest initial length in cut distribution: 50 nm
Its mean at 0 s: 9.66 nm
Its mean at 1000 s: 8.43 nm
Transport product D_I C_I*: 40 cm^-1 s^-1
Balance supersaturation: 5000
Depth below surface: 50 nm
Largest surface flux G: 4.00e+10 cm^-2 s^-1
Recapture from other rods, same rate for all lengths, rod density 1e+10 cm^-2: phi = 0.125
  initial rate / v: 0.889
  fraction left at 1000 s: 0.1505 (no recapture 0.1353)
  mean length at 1000 s: 10.000 nm
Recapture from other rods, same rate for all lengths, rod density 1e+11 cm^-2: phi = 1.250
  initial rate / v: 0.444
  fraction left at 1000 s: 0.3176 (no recapture 0.1353)
  mean length at 1000 s: 10.000 nm
Net emission of an isolated rod, capture from other rods: 0.500, 0.0556 s^-1
Random capture, change in number at 1000 s: 0.039 %
Random capture, change in mean size: 0.050 %
Relative spread of rates: 20 %
  excess stored dose at 1000 s: 7.9 %
  mean length at 1000 s: 10.046 nm
Temperature: 1013 K; activation: 3.8 eV
Rate change for +5 K: 23.8 %
Expected rods in 1 um^2 at 1000 s: 13.5
Approximate relative scatter of their mean length: 27 %
PASS
```
